Electron density and mean excitation energy from proton energy loss near 2 MeV

QUESTION

Protons pass straight through a self-supporting semiconductor membrane. For five beam energies I have the mean energy loss per unit length, S = −dW/dx. The readings are made for this exercise and rounded to two decimals. E is the mean proton energy inside the membrane:

E = 1.00 MeV: S = 43.29 eV/nm
E = 1.60 MeV: S = 31.85 eV/nm
E = 2.00 MeV: S = 27.45 eV/nm
E = 2.50 MeV: S = 23.37 eV/nm
E = 4.00 MeV: S = 16.63 eV/nm

Each S has an independent standard uncertainty of 0.3 percent. The membrane thickness adds a scale uncertainty of 2 percent, common to all five. The energies may be taken as free of error.

I know neither the electron density n nor the mean excitation energy I of the membrane. Can I get both from these data? Would the 2 MeV reading alone do? And how do the errors carry through?

ANSWER

You can get both, because they enter the energy dependence of S differently. One reading fixes a single combination of them. The derivation shows which one.

1. From the induced field to the loss

Take a charge Ze on the straight track r = vt in a homogeneous, isotropic medium. Its speed is nonrelativistic, so the longitudinal field is kept and the transverse one dropped. Fields vary as exp(ik·r − iωt), and units are SI. The potential is

φ(r,t) = ∫ d³k/(2π)³ · Ze/[ε₀ k² εL(k, k·v)] · exp[ik·(r − vt)].

The energy change per unit path is the force along the track, Ze times the component of −∇φ along v, taken at r = vt:

dW/dx = −(Z²e²/(ε₀v)) ∫ d³k/(2π)³ · i(k·v)/[k² εL(k, k·v)].

The real part of 1/εL is even in ω = k·v and the imaginary part is odd. On integration over directions the real part cancels, and with it the charge's own vacuum field. What remains is

−dW/dx = (Z²e²/(ε₀v)) ∫ d³k/(2π)³ · (ω/k²) Im(−1/εL).

Let μ be the cosine of the angle between k and v. Then d³k = 2πk² dk dμ and dμ = dω/(kv). The integrand is even in ω, so the range from −kv to kv gives twice the range from 0 to kv:

−dW/dx = (Z²e²/(2π²ε₀v²)) ∫ dk/k ∫₀^{kv} dω ω Im(−1/εL(k,ω)).   (1)

2. A loss function that obeys the sum rule

With n counting all electrons and m the electron mass, define ωp² = ne²/(ε₀m). The f-sum rule states, for every k,

∫₀^∞ dω ω Im(−1/εL(k,ω)) = πωp²/2.   (2)

As a model, let the loss function consist of sharp modes with weights fⱼ that add up to 1. For ω > 0,

Im(−1/εL) = (πωp²/2) Σ fⱼ δ(ω − Ωⱼ(k))/Ωⱼ(k),
Ωⱼ(k)² = Ωⱼ² + (ħk²/2m)².

This satisfies (2) at every k. At small k a mode sits at Ωⱼ, and at large k it approaches the recoil energy ħ²k²/2m of a free electron.

A mode contributes to (1) when Ωⱼ(k) < kv. With u = k² this condition reads

(ħ/2m)² u² − v²u + Ωⱼ² < 0.

The two roots have the product (2mΩⱼ/ħ)² and the sum (2mv/ħ)². Write them as (2mΩⱼ/ħ) exp(±θ). The sum then gives cosh θ = mv²/(ħΩⱼ), and the integral of dk/k between the two limits is θ. Hence

−dW/dx = (Z²e²ωp²/(4πε₀v²)) Σ fⱼ arcosh(qⱼ), with qⱼ = mv²/(ħΩⱼ) > 1.   (3)

For large q, arcosh q = ln 2q − 1/(4q²) + ... Keep the logarithm and define the mean excitation energy by

ln I = Σ fⱼ ln(ħΩⱼ).

Since the weights add up to 1, (3) becomes

−dW/dx = (Z²e²ωp²/(4πε₀v²)) ln(2mv²/I).   (4)

The premises are a straight track, a nonrelativistic heavy projectile, and mv² large compared with ħΩⱼ for each mode that carries weight. In section 7 the dropped term is put back.

3. A straight line with two parameters

For protons Z = 1 and v² = 2E/M, with M the proton mass. Choose the reference energy E₀ = 2 MeV and define

y = S·E/E₀,   x = ln(E/E₀).

Equation (4) turns into

y = A(L + x),
A = Me²ωp²/(8πε₀E₀),
L = ln[4mE₀/(MI)].   (5)

The slope A contains the density and not I. The ratio of intercept to slope, L, contains I and not the density.

4. Why the 2 MeV reading alone is not enough

At E = E₀ we have x = 0, and the reading gives the product AL. Any trial I below 4mE₀/M makes L positive, and can then be paired with a density that reproduces the reading in equation (4). Take two assumed trial values:

I = 100 eV needs n = 6.08 × 10²³ cm⁻³.
I = 250 eV needs n = 8.03 × 10²³ cm⁻³.

Both pairs return S = 27.45 eV/nm at 2 MeV. At 1.00 MeV they part: the first predicts 44.82 eV/nm and the second 41.59 eV/nm. The reading there is 43.29 eV/nm. Each prediction misses it by more than ten times that reading's independent standard uncertainty. The other energies therefore carry the missing information.

5. The fit

The transformed data are:

E = 1.00 MeV: x = -0.693, y = 21.64 eV/nm
E = 1.60 MeV: x = -0.223, y = 25.48 eV/nm
E = 2.00 MeV: x = 0, y = 27.45 eV/nm
E = 2.50 MeV: x = 0.223, y = 29.21 eV/nm
E = 4.00 MeV: x = 0.693, y = 33.26 eV/nm

The five x add up to zero, because E₀ is the geometric mean of the energies. An unweighted least-squares line then has the coefficients

ȳ = (1/5) Σ yᵢ = AL,
A = Σ xᵢyᵢ / D, with D = Σ xᵢ².

The sums give

D = 1.060,
ȳ = 27.41 eV/nm,
A = 8.377 eV/nm,
L = ȳ/A = 3.272.

Now invert (5). The slope gives the density:

ωp² = 8πε₀E₀A/(Me²), so ħωp = 31.1 eV,
n = ε₀mωp²/e² = 7.00 × 10²³ cm⁻³.

The ratio gives the mean excitation energy:

I = (4mE₀/M) exp(−L) = 165 eV.

Putting these two parameters back into (4) gives the fitted S, in the order of the table:

43.21, 31.93, 27.41, 23.42 and 16.61 eV/nm.

Each fitted value lies within one independent standard uncertainty of its reading.

6. How the errors carry through

Independent errors first. Since E is free of error, yᵢ has the same relative uncertainty as Sᵢ, so σᵢ = r·yᵢ with r = 0.3 percent. The slope is linear in the data:

δA = Σ cᵢ δyᵢ, with cᵢ = xᵢ/D,
σ(A)² = Σ cᵢ² σᵢ².

This gives σ(A)/A = 0.97 percent. The density is proportional to A and inherits the same relative error. The plasma frequency goes as √A and inherits half of it.

For I, differentiate ln I = constant − ȳ/A:

δ ln I = −(δȳ − L δA)/A = −(1/A) Σ gᵢ δyᵢ, with gᵢ = 1/5 − L cᵢ.   (6)

Therefore

σ(ln I)² = (1/A²) Σ gᵢ² σᵢ²,

which gives 3.1 percent, or 5.1 eV. This is more than ten times the uncertainty of a single reading.

Equation (6) also shows where the sensitivity sits. A rise of 1 percent in the 1.00 MeV reading changes I by −6.0 percent to first order. The same rise in the 4.00 MeV reading changes I by 7.7 percent. The two end readings act in opposite directions, since one lowers the slope and the other raises it.

The errors of A and I are linked. From the two linear forms,

cov(ln A, ln I) = (1/A²) Σ cᵢ(Lcᵢ − 1/5) σᵢ²,

and the correlation coefficient is 0.99. A density that comes out too high thus tends to come with an I that is too high. This is the same direction as in the trial pairs of section 4. The fitted S at 2 MeV is ȳ, and its independent error is 0.14 percent.

Now the common scale error. If every S is too large by the fraction s, then ȳ and A are both too large by s. Their ratio L does not change, and neither does I. The density is too large by s. For s = 2 percent, adding the two contributions in quadrature gives a standard error of 2.2 percent for n and half of that for ωp.

Suppose instead that n is taken from elsewhere as free of error, and I is found from ȳ with A held fixed. The independent part of the error in ln I is then σ(ȳ)/A, or 0.44 percent, far below the value of the free fit. But the scale error no longer cancels. It shifts L by Ls, which adds 6.5 percent to the error of I. With this thickness uncertainty, the free fit gives the smaller total error for I.

7. Putting the dropped term back

Equation (4) replaced arcosh q by ln 2q. To see what that does to I, put the whole weight in one mode at ħΩ = I. At 1.00 MeV this gives q = 6.59. The logarithm exceeds the inverse hyperbolic cosine by

dᵢ = ln 2qᵢ − arcosh qᵢ.

To use the straight line, one must therefore raise each yᵢ by A·dᵢ. Doing this once, with A and I from section 5, and refitting gives I = 163 eV. The change is −1.5 percent, smaller in size than the independent standard error of I.

If the weight is spread over several modes, the leading dropped term is

Σ fⱼ (ħΩⱼ)²/(4m²v⁴) = F·I²/(4m²v⁴), with F = Σ fⱼ (ħΩⱼ)²/I².

The exponential function is convex, so the weighted mean of (ħΩⱼ)² is at least exp(2 ln I) = I², and F ≥ 1. To leading order the shift of ln I is F times the one-mode shift. It stays below the independent standard error as long as F is less than about 2.1. The five readings fix ln I and not F, so this condition is a premise of the quoted result.

8. Result

Within the model and with equation (4):

n = 7.00 × 10²³ cm⁻³, standard error 2.2 percent
ħωp = 31.1 eV, standard error 1.1 percent
I = 165 eV, standard error 3.1 percent

The two energies also say something about the loss function. If all the weight sat in one mode at ωp, I would equal ħωp. The fit gives I/(ħωp) = 5.32, and the two energies remain apart even when each is moved toward the other by three standard errors. So the weight cannot all sit at ωp. Since ln I is a weighted mean of ln(ħΩⱼ), at least one mode with weight must lie at or above I.